# Margin notes on the line-of-centres rate constant

**Premises and symbols.** A dilute gas contains two different species A and B with masses $m_A$, $m_B$ and number densities $n_A$, $n_B$. Their velocities are independent and Maxwellian at a common temperature $T$, and reaction leaves these distributions unchanged. The molecules are smooth spheres that exert no force until their centres are a distance $d$ apart, where $d$ is the sum of the two radii. Before contact, the positions of the partners are uncorrelated and uniformly distributed.

A collision is a contact. It leads to reaction if the kinetic energy of the relative motion along the line of centres exceeds a threshold $E_0>0$. The rate constant $k$ is defined by

$$\text{reactions per volume and time}=k\,n_An_B .$$

The Boltzmann constant is $k_B$, and $\theta=k_BT$ is the thermal energy. Further symbols are $M=m_A+m_B$, $\mu=m_Am_B/M$, the relative velocity $\mathbf g=\mathbf v_A-\mathbf v_B$ with magnitude $g$, and the relative energy $E=\tfrac12\mu g^2$. All energies are per pair of molecules.

## 1. Beside "the relative velocity is Maxwellian with the reduced mass"

**Problem.** Two Maxwell distributions with different masses are given. Show that $\mathbf g$ has a Maxwell distribution with mass $\mu$, and find the density $f(E)$ of the relative energy over all pairs, its mean, and the mean relative speed.

**Solution.** Let $\mathbf V=(m_A\mathbf v_A+m_B\mathbf v_B)/M$ be the velocity of the centre of mass. Then

$$\mathbf v_A=\mathbf V+\frac{m_B}{M}\mathbf g,\qquad \mathbf v_B=\mathbf V-\frac{m_A}{M}\mathbf g .$$

In the total kinetic energy the terms with $\mathbf V\cdot\mathbf g$ cancel, which leaves

$$\tfrac12m_Av_A^2+\tfrac12m_Bv_B^2=\tfrac12MV^2+\tfrac12\mu g^2 .$$

For each Cartesian component the change of variables has the determinant $-m_A/M-m_B/M=-1$, so volume in velocity space is preserved. Because $m_Am_B=M\mu$, the normalising factors also split. The joint density is therefore a Maxwell density for $\mathbf V$ with mass $M$ times one for $\mathbf g$ with mass $\mu$. Integration over $\mathbf V$ leaves

$$\phi(\mathbf g)=\left(\frac{\mu}{2\pi\theta}\right)^{3/2}e^{-\mu g^2/2\theta}.$$

The speed $g$ has the density $4\pi g^2\phi$. With $dE=\mu g\,dg$ this becomes

$$f(E)=\frac{2}{\sqrt\pi}\,\frac{\sqrt E}{\theta^{3/2}}\,e^{-E/\theta}.$$

The two means follow by integration:

$$\langle E\rangle_{\text{pairs}}=\tfrac32\theta,\qquad \langle g\rangle=\int_0^\infty 4\pi g^3\phi\,dg=\sqrt{\frac{8\theta}{\pi\mu}} .$$

## 2. Beside "colliding pairs have the mean energy $2k_BT$"

**Problem.** The mean relative energy of all pairs is $\tfrac32k_BT$. Show that the mean over collisions is $2k_BT$, and find the density $p(E)$ over collisions.

**Solution.** Place the origin at the centre of an A molecule. The centre of a B molecule then moves with velocity $-\mathbf g$, and contact occurs when it reaches the sphere of radius $d$ around the origin. The centres that arrive within $dt$ lie between the hemisphere facing the stream and the same hemisphere shifted upstream by $g\,dt$. Every line parallel to $\mathbf g$ that meets the hemisphere cuts this region in a length $g\,dt$, so its volume is $\pi d^2g\,dt$.

Pairs of relative speed $g$ thus collide at a rate proportional to $g$. Summed over all speeds, the number of collisions per volume and time is

$$n_An_B\,\pi d^2\langle g\rangle .$$

The density of $E$ over collisions is the pair density weighted by $g=\sqrt{2E/\mu}$ and normalised:

$$p(E)=\frac{g\,f(E)}{\langle g\rangle}=\frac{E}{\theta^2}\,e^{-E/\theta}.$$

Its mean is

$$\langle E\rangle_{\text{coll}}=\frac1{\theta^2}\int_0^\infty E^2e^{-E/\theta}\,dE=2\theta .$$

The two averages refer to different populations. The first counts each pair once, and the second counts each pair in proportion to how often it collides.

## 3. Beside "the reaction cross section is $\pi d^2(1-E_0/E)$"

**Problem.** A collision has relative energy $E$ and impact parameter $b$, the distance at which the centres would pass if they did not interact. Find the line-of-centres energy $E_c$, its distribution at fixed $E$, and the reaction cross section $\sigma_r(E)$.

**Solution.** No force acts before contact, so the relative path is straight up to that point. Let $\psi$ be the angle between this path and the line of centres at contact. The triangle with hypotenuse $d$ and opposite side $b$ gives $\sin\psi=b/d$. The velocity component along the line of centres has magnitude $g\cos\psi$, hence

$$E_c=\tfrac12\mu g^2\cos^2\psi=E\left(1-\frac{b^2}{d^2}\right).$$

The incoming centres are spread uniformly over the disc of radius $d$ perpendicular to $\mathbf g$. The ring between $b$ and $b+db$ therefore receives the share

$$\frac{2\pi b\,db}{\pi d^2}=d\!\left(\frac{b^2}{d^2}\right).$$

So $b^2/d^2$ is uniformly distributed between 0 and 1, whatever the value of $g$. At fixed $E$ it follows that **$E_c$ is uniformly distributed between 0 and $E$**.

The condition $E_c>E_0$ cannot be met for $E\le E_0$. For $E>E_0$ it requires $b^2<d^2(1-E_0/E)$. The reactive part of the disc has the area

$$\sigma_r(E)=\pi d^2\left(1-\frac{E_0}{E}\right)\quad(E>E_0),\qquad \sigma_r(E)=0\quad(E\le E_0).$$

## 4. Beside "the fraction of sufficiently energetic collisions is $e^{-E_0/k_BT}$"

**Problem.** Two fractions can be meant here: collisions with $E>E_0$ and collisions with $E_c>E_0$. Calculate both, and explain why the second is a pure exponential although $p(E)$ carries a factor $E$.

**Solution.** The fraction with *total* relative energy above $E_0$ is

$$P(E>E_0)=\int_{E_0}^\infty\frac{E}{\theta^2}e^{-E/\theta}\,dE=\left(1+\frac{E_0}{\theta}\right)e^{-E_0/\theta}.$$

For the second fraction, combine notes 2 and 3. At fixed $E$ the density of $E_c$ is $1/E$ on the interval from 0 to $E$. The joint density of $E$ and $E_c$ is therefore

$$p(E)\,\frac1E=\frac{1}{\theta^2}e^{-E/\theta},\qquad 0<E_c<E .$$

The factor $E$ from the collision weighting has cancelled against the width of the uniform distribution. Now let $E_t=E-E_c$ be the energy of the motion perpendicular to the line of centres. The change from $(E,E_c)$ to $(E_t,E_c)$ has unit determinant, and the joint density becomes a product:

$$\frac{e^{-E_c/\theta}}{\theta}\cdot\frac{e^{-E_t/\theta}}{\theta},\qquad E_c>0,\ E_t>0 .$$

Over collisions, $E_c$ and $E_t$ are thus independent, and each is exponentially distributed with mean $\theta$. Their sum has the mean $2\theta$ found in note 2. The required fraction is

$$P(E_c>E_0)=\int_{E_0}^\infty\frac{e^{-E_c/\theta}}{\theta}\,dE_c=e^{-E_0/\theta}.$$

The first fraction exceeds the second by the factor $1+E_0/\theta$. The surplus consists of collisions that have enough energy in total but too little of it along the line of centres.

## 5. Beside "hence the rate constant"

**Problem.** Obtain $k$ from the results so far. Then derive it a second time without the energy distribution, from the flux onto a sphere.

**Solution.** The collision rate of note 2 times the reactive fraction of note 4 gives

$$\boxed{\,k=\pi d^2\sqrt{\frac{8k_BT}{\pi\mu}}\;e^{-E_0/k_BT}\,}$$

The same expression follows from the cross section of note 3:

$$\int_{E_0}^\infty\sigma_r\,g\,f\,dE=\pi d^2\langle g\rangle\int_{E_0}^\infty\frac{E-E_0}{\theta^2}\,e^{-E/\theta}\,dE=\pi d^2\langle g\rangle\,e^{-E_0/\theta}.$$

For the second derivation, return to the sphere of radius $d$ around the centre of an A molecule. Its surface is $4\pi d^2$. At each surface element the line of centres is the normal, so the reaction condition concerns the inward normal velocity $w$ alone: $\tfrac12\mu w^2>E_0$. A sphere is convex, so no part of it shades another from the straight incoming paths. One Cartesian component of $\mathbf g$ has a Gaussian density with variance $\theta/\mu$. The reactive flux per unit area and per unit density $n_B$ is then

$$\int_{\sqrt{2E_0/\mu}}^\infty w\,\sqrt{\frac{\mu}{2\pi\theta}}\;e^{-\mu w^2/2\theta}\,dw=\sqrt{\frac{\theta}{2\pi\mu}}\;e^{-E_0/\theta}.$$

Multiplication by $4\pi d^2$ gives

$$4\pi d^2\sqrt{\frac{\theta}{2\pi\mu}}\;e^{-E_0/\theta}=\pi d^2\sqrt{\frac{8\theta}{\pi\mu}}\;e^{-E_0/\theta},$$

which is the boxed result. This route shows the origin of the exponential directly: the integrand $w\,e^{-\mu w^2/2\theta}$ is a total derivative.

## 6. Beside "the activation energy is $E_0+\tfrac12k_BT$"

**Problem.** The activation energy is defined by $E_a=k_BT^2\,d\ln k/dT$, with $d$ and $E_0$ independent of temperature. Calculate $E_a$, and explain the term $\tfrac12k_BT$ as a difference of mean energies. Find also the prefactor $A$ in $k=A\,e^{-E_a/k_BT}$.

**Solution.** Since $\theta=k_BT$, the operation $k_BT^2\,d/dT$ equals $\theta^2\,d/d\theta$. From the boxed result, $\ln k=\text{const}+\tfrac12\ln\theta-E_0/\theta$, so

$$E_a=\theta^2\left(\frac1{2\theta}+\frac{E_0}{\theta^2}\right)=E_0+\tfrac12k_BT .$$

For the interpretation, start from $k=\int\sigma_r\,g\,f\,dE$. Temperature enters through $f$ alone, and note 1 gives

$$\theta^2\,\frac{\partial\ln f}{\partial\theta}=E-\tfrac32\theta .$$

Differentiation under the integral then yields

$$E_a=\langle E\rangle_{\text{react}}-\tfrac32\theta=\langle E\rangle_{\text{react}}-\langle E\rangle_{\text{pairs}},$$

where the first average runs over reactive collisions. By note 4, the condition $E_c>E_0$ acts on one of two independent exponential variables. It raises the mean of $E_c$ from $\theta$ to $E_0+\theta$ and leaves the mean of $E_t$ at $\theta$. Hence $\langle E\rangle_{\text{react}}=E_0+2\theta$, and

$$E_a=(E_0+2\theta)-\tfrac32\theta=E_0+\tfrac12\theta .$$

The term $\tfrac12k_BT$ is therefore the difference between the $2k_BT$ of colliding pairs and the $\tfrac32k_BT$ of all pairs.

The prefactor follows from $e^{-E_0/\theta}=e^{1/2}\,e^{-E_a/\theta}$:

$$A=\sqrt e\;\pi d^2\langle g\rangle .$$

It is larger than the collision rate constant $\pi d^2\langle g\rangle$ by the factor $\sqrt e$, although no more than one reaction occurs per collision.

## 7. Applied to H + H₂ exchange

**Problem.** Hydrogen process gas at 1000 K contains free H atoms, which exchange according to H + H₂ → H₂ + H. Treat both partners as smooth spheres with an assumed contact distance $d$ = 0.25 nm, and take the barrier of 0.4 eV as the line-of-centres threshold. The masses are 1.008 amu and 2.016 amu, and the partial pressure of H₂ is 100 Pa. Find the reactive fraction, $k$, $E_a$ and the number of exchanges per H atom and second.

**Solution.** The thermal energy is $k_BT$ = 0.0862 eV, so $E_0/k_BT$ = 4.64. The formulas of notes 1 to 6 give:

| Quantity | Value |
|---|---|
| reduced mass $\mu$ | 0.672 amu |
| mean relative speed $\langle g\rangle$ | 5610 m/s |
| collision cross section $\pi d^2$ | 0.196 nm² |
| collision rate constant $\pi d^2\langle g\rangle$ | 1.10 × 10⁻⁹ cm³/s |
| fraction with $E_c>E_0$ | 0.00964 |
| fraction with $E>E_0$ | 0.0544 |
| rate constant $k$ | 1.06 × 10⁻¹¹ cm³/s |
| activation energy $E_a$ | 0.443 eV |
| prefactor $A$ | 1.82 × 10⁻⁹ cm³/s |

In this model one collision in 104 leads to exchange. Using the total energy in place of the line-of-centres energy would multiply $k$ by 5.64.

The energy balance of note 6 reads as follows. Reactive collisions have a mean relative energy of 0.572 eV, all pairs have 0.129 eV, and the difference is $E_a$.

The ideal-gas law gives the H₂ density $n=p/k_BT$ = 7.24 × 10¹⁵ cm⁻³. Each H atom then undergoes on average $kn$ = 7.70 × 10⁴ exchanges per second, or one per 13.0 µs. The values of $k$, $A$ and $kn$ scale with the square of the assumed $d$, whereas the fractions and $E_a$ do not contain it.

## 8. Reading the barrier back from two temperatures

**Problem.** Suppose $k$ for the same model is known at $T_1$ = 900 K and $T_2$ = 1100 K. The slope of the straight line through the two points in a plot of $\ln k$ against $1/T$ defines an energy

$$E_s=\frac{k_B\ln(k_2/k_1)}{1/T_1-1/T_2}.$$

How is $E_s$ related to $E_0$?

**Solution.** The boxed result of note 5 gives

$$\ln\frac{k_2}{k_1}=\frac12\ln\frac{T_2}{T_1}+\frac{E_0}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right),$$

in which $d$ and $\mu$ have cancelled. Therefore

$$E_s=E_0+\frac{k_B}{2}\,\frac{T_1T_2}{T_2-T_1}\,\ln\frac{T_2}{T_1}.$$

Here $k_2/k_1$ = 2.82 and $E_s$ = 0.4428 eV. By the mean value theorem, $E_s$ equals the activation energy $E_0+\tfrac12k_BT$ at some temperature between $T_1$ and $T_2$. At 1000 K the activation energy is 0.4431 eV, which is above $E_s$ by 0.288 meV.

To recover the barrier, subtract the second term, 0.0428 eV, from $E_s$. The remainder is the threshold $E_0$ = 0.4 eV. Taking $E_s$ itself as the barrier would overestimate it by that term.